# Occupation of a second conduction minimum in 4H-SiC at 300 K

## Problem

The conduction band of 4H-SiC has a lowest set of equivalent minima at energy $E_1$ and a second set at $E_2=E_1+D$. Take $D=0.12$ eV and assume that the two sets have equal state densities. Estimate the ratio $r=n_2/n_1$ of the electron densities in the upper and lower sets at 300 K.

The material is in thermal equilibrium and the conduction electrons are dilute, so that nearly all conduction states are empty. "Equal state densities" means this: the number of states per volume and per energy, $g(\varepsilon)$, is the same function for both sets when $\varepsilon$ is measured from each set's own minimum. Spin and the number of equivalent valleys are included in $g$.

## A tempting solution

An electron needs at least 0.12 eV to be in the second minimum. It therefore seems enough to count the electrons whose energy above $E_1$ exceeds $D$.

For parabolic valleys $g(\varepsilon)\propto\sqrt{\varepsilon}$, and dilute electrons occupy states with a weight proportional to $e^{-\varepsilon/k_BT}$. With $x=\varepsilon/k_BT$ and $d=D/k_BT$, the fraction above $D$ is

$$P=\frac{\int_d^\infty\sqrt{x}\,e^{-x}dx}{\int_0^\infty\sqrt{x}\,e^{-x}dx}
=\frac{2}{\sqrt\pi}\int_d^\infty\sqrt{x}\,e^{-x}dx ,$$

because the lower integral is $\sqrt\pi/2$. Integration by parts gives

$$\int_d^\infty\sqrt{x}\,e^{-x}dx=\sqrt d\,e^{-d}+\frac12\int_d^\infty\frac{e^{-x}}{\sqrt x}dx .$$

In the last integral put $x=t^2$, so that $dx/\sqrt x=2\,dt$. It becomes $2\int_{\sqrt d}^\infty e^{-t^2}dt=\sqrt\pi\,\mathrm{erfc}(\sqrt d)$. Hence

$$P=2\sqrt{\frac d\pi}\,e^{-d}+\mathrm{erfc}(\sqrt d).$$

At 300 K, $k_BT=0.02585$ eV and $d=4.642$. The two terms are 0.0234 and 0.0023, so $P=0.0257$. The tempting answer is that the second minimum holds about 2.6 % of the electrons.

## Where it fails

The integral is correct, but it answers another question. It was computed with the state density of the lower set alone. Its value would be the same if the second minimum did not exist, so it cannot be the population of that minimum.

The false step is the move from "an electron in the upper set has at least the energy $D$" to "an electron with at least the energy $D$ is in the upper set". The first statement is true and the second is not. The lower valleys do not end at the height where the second set begins. Above $E_2$ both sets offer states, and a state belongs to one set or the other by its band and wave vector, not by its energy alone. The 2.6 % are energetic electrons that are still in the lower valleys.

## The right solution

Count each set with its own states. If $\mu$ is the Fermi level, a state at energy $E$ is occupied with probability

$$f(E)=\frac{1}{e^{(E-\mu)/k_BT}+1}.$$

Equilibrium means that both sets share the same $\mu$ and the same $T$. A state at height $\varepsilon$ in set $i$ has energy $E_i+\varepsilon$, so

$$n_i=\int_0^\infty g(\varepsilon)\,f(E_i+\varepsilon)\,d\varepsilon .$$

For dilute electrons $\mu$ lies several $k_BT$ below $E_1$. The exponential in the denominator is then much larger than 1, and $f(E)\approx e^{-(E-\mu)/k_BT}$. This gives

$$n_i=e^{-(E_i-\mu)/k_BT}\int_0^\infty g(\varepsilon)\,e^{-\varepsilon/k_BT}d\varepsilon .$$

The remaining integral, called the effective density of states, is the same for both sets because $g$ is the same. It cancels in the ratio, and so does $\mu$:

$$r=\frac{n_2}{n_1}=e^{-(E_2-E_1)/k_BT}=e^{-D/k_BT}.$$

No parabolic shape was needed. With the numbers of the problem,

$$\frac{D}{k_BT}=\frac{0.12\ \text{eV}}{0.02585\ \text{eV}}=4.642,\qquad r=e^{-4.642}=0.0096 .$$

The ratio is about one per cent: one electron in the upper set for every 104 in the lower. In powers of ten, $4.642/\ln 10=2.02$, so the offset costs two decades of population.

A ratio is not yet a share of the total. The share of all conduction electrons in the upper set is

$$\frac{n_2}{n_1+n_2}=\frac{r}{1+r}=0.00955,$$

or 0.955 % against 0.964 % for $r$. The difference is negligible here, but not for a small offset: at $D=0$ the ratio is 1 and the share is one half.

## Why the tempting answer is too large

The two counts can be compared on one energy scale. Measure $E$ from $E_1$. The upper set has the state density $g(E-D)$ for $E>D$, so

$$r=\frac{\int_D^\infty g(E-D)\,e^{-E/k_BT}dE}{\int_0^\infty g(E)\,e^{-E/k_BT}dE},
\qquad
P=\frac{\int_D^\infty g(E)\,e^{-E/k_BT}dE}{\int_0^\infty g(E)\,e^{-E/k_BT}dE}.$$

The numerators differ only in the state density. If $g$ rises with energy, as $\sqrt\varepsilon$ does, then $g(E)>g(E-D)$ and $P>r$. Just above $E_2$ the upper set has few states, while the lower set has already opened out.

Here $P/r=0.0257/0.0096\approx2.7$. Of all electrons above $E_2$, the part in the upper set is $r/(r+P)\approx0.27$. Even among the electrons with enough energy, most are in the lower valleys. This comparison takes the lower valleys as parabolic up to 0.12 eV and beyond; the result for $r$ does not need that.

## What equal state densities require

The valleys of SiC are anisotropic, so it is worth asking when two sets have the same $g$. Near a minimum,

$$\varepsilon=\frac{\hbar^2}{2}\left(\frac{k_1^2}{m_1}+\frac{k_2^2}{m_2}+\frac{k_3^2}{m_3}\right),$$

with $k_j$ measured from the minimum along the principal axes. Put $k_j=\sqrt{m_j}\,\kappa_j$. Then $\varepsilon=\hbar^2\kappa^2/2$ is spherical in $\kappa$, and the volume element becomes $d^3k=\sqrt{m_1m_2m_3}\,d^3\kappa$. The masses enter $g$ only through this factor. With $\nu$ equivalent valleys,

$$g(\varepsilon)\propto\nu\sqrt{m_1m_2m_3}\,\sqrt\varepsilon .$$

Equal state densities therefore need equal $\nu\sqrt{m_1m_2m_3}$, not equal shapes. As rough values for the three lower valleys take masses of 0.58, 0.31 and 0.33 free electron masses. Upper valleys with 0.87, 0.2067 and 0.33 have another shape but the same product. A direct sum of Boltzmann factors over a grid of wave vectors, with three valleys in each set, gives $r=0.00964$ for this pair, as the formula does.

If the state densities differ by a constant factor, the integrals no longer cancel and

$$r=\frac{N_2}{N_1}\,e^{-D/k_BT},$$

where $N_i$ is the effective density of states of set $i$. For parabolic valleys it follows from one Gaussian integral per axis,

$$\int_{-\infty}^{\infty}\frac{dk_j}{2\pi}\,e^{-\hbar^2k_j^2/2m_jk_BT}=\sqrt{\frac{m_jk_BT}{2\pi\hbar^2}},$$

so that, with a factor 2 for spin,

$$N_i=2\nu\sqrt{m_1m_2m_3}\left(\frac{k_BT}{2\pi\hbar^2}\right)^{3/2}.$$

The lower set has $N_1=1.83\times10^{19}$ cm$^{-3}$ at 300 K. Raising the upper mass product fourfold at fixed valley number should double $r$, and the sum over wave vectors gives the factor 2.0000.

## What the upper set does to the Fermi level

Hold the total electron density $n$ fixed. In the dilute limit

$$n=n_1+n_2=N_1e^{-(E_1-\mu)/k_BT}(1+r).$$

Without the upper set the factor $1+r$ is absent. To keep $n$ the same, the exponential must shrink by that factor, and $\mu$ falls by

$$k_BT\ln(1+r)=0.25\ \text{meV}.$$

This is one per cent of $k_BT$. For the position of the Fermi level at 300 K, the upper set can be left out in most estimates.

## A second case: many electrons

The dilute form of $f$ fails when $n_1$ approaches $N_1$. The first correction shows when this matters. Let $\eta=(\mu-E_1)/k_BT$ and $w=e^{\eta-x}$. Then $f=w/(1+w)\approx w-w^2$ for small $w$. For parabolic valleys,

$$\frac{n_1}{N_1}=\frac{2}{\sqrt\pi}\int_0^\infty\sqrt x\,f\,dx\approx e^\eta-\frac{e^{2\eta}}{2^{3/2}} .$$

The factor $2^{-3/2}$ arises because $\int_0^\infty\sqrt x\,e^{-2x}dx$ is smaller than $\int_0^\infty\sqrt x\,e^{-x}dx$ by $2^{3/2}$. For the upper set replace $\eta$ by $\eta-d$. Dividing and keeping first order in $e^\eta$,

$$r\approx e^{-d}\,\frac{1-e^{\eta-d}/2^{3/2}}{1-e^{\eta}/2^{3/2}}
\approx e^{-d}\left[1+\frac{n_1}{N_1}\,\frac{1-e^{-d}}{2^{3/2}}\right],$$

where $e^\eta\approx n_1/N_1$ was used in the small term. The ratio rises because the exclusion principle limits the filling of the lower states more than that of the nearly empty upper ones.

With $10^{16}$ free electrons per cm$^3$, typical in order of magnitude for a drift layer, the correction is 0.02 % of $r$. At a total density of $5\times10^{18}$ cm$^{-3}$, with $n_1=n-n_2$ in the formula, the first-order formula gives 9.45 %, and the full Fermi integrals give 9.86 %. Even there the ratio stays near one per cent. Beyond this the correction grows quickly: for the same parabolic valleys and fixed offset the Fermi integrals give 21 % at $10^{19}$ cm$^{-3}$, 45 % at $2\times10^{19}$ cm$^{-3}$ and $r\approx0.05$ at $10^{20}$ cm$^{-3}$. These are densities of free electrons; the donor density must be larger where donors are not all ionized.

## How firm is one per cent?

**Temperature.** Since $\ln r=-D/k_BT$, at fixed offset

$$\frac{d\ln r}{dT}=\frac{D}{k_BT^2}=\frac{4.642}{300\ \text{K}}=1.55\ \%\ \text{per K}.$$

This slope is local and falls as $1/T^2$. For 450 K the formula itself must be used, and it gives $r=0.045$, which is 4.7 times the value at 300 K. In a hot device the upper set is no longer a one per cent matter.

**Offset.** An error $\delta D$ multiplies $r$ by $e^{-\delta D/k_BT}$. An offset of 0.10 eV gives 0.0209, and 0.14 eV gives 0.00445. A change of 0.02 eV, less than $k_BT$, thus moves the answer by a factor of 2.2.

**State density.** At fixed offset, $N_2/N_1=0.5$ gives 0.0048 and $N_2/N_1=2$ gives 0.019.

**Nonparabolic valleys.** Suppose $\varepsilon(1+a\varepsilon)$, instead of $\varepsilon$, equals the quadratic form in $k$. Then $g\propto\sqrt{\varepsilon(1+a\varepsilon)}\,(1+2a\varepsilon)\approx\sqrt\varepsilon\,(1+\tfrac52a\varepsilon)$. The thermal mean of $\varepsilon$ with weight $\sqrt\varepsilon\,e^{-\varepsilon/k_BT}$ is $\tfrac32k_BT$, so $N$ grows by the factor $1+\tfrac{15}{4}ak_BT$. With a trial value $a=0.3$ eV$^{-1}$ in the upper set alone, $r$ rises by 2.9 %. If both sets have the same $a$, they still have the same $g$, and the effect cancels.

**Electric field.** A field $F$ heats the electrons. With mobility $\mu_n$, the force $qF$ and the drift velocity $\mu_nF$ supply the power $q\mu_nF^2$ per electron. Let the excess thermal energy $\tfrac32k_B(T_e-T)$ be lost to the lattice in a time $\tau$. In the steady state gain equals loss:

$$T_e-T=\frac{2q\mu_nF^2\tau}{3k_B}.$$

Take rough values $\mu_n=900$ cm$^2$/Vs and $\tau=0.3$ ps, and a field of 1 kV/cm, which is 1 V across 10 µm. The power is $9\times10^{-4}$ eV/ps, the excess energy is $2.7\times10^{-4}$ eV, and $T_e-T=2.1$ K. If both sets share $T_e$, the ratio rises by 3.3 %. This balance counts all the excess energy as thermal. With masses of 0.33 to 0.40 the kinetic energy of the drift, $\tfrac12m(\mu_nF)^2$, is about 30 % of $2.7\times10^{-4}$ eV. If $\tau$ refers to the whole excess energy, $T_e-T$ is about 1.4 to 1.5 K and the rise about 2.2 %. The estimate fixes only the size of the effect, a few per cent at this field, and the heating grows as $F^2$.

A blocking junction is another matter. At 2 MV/cm, or 0.2 V/nm, an electron that moves along the force without being scattered gains the whole offset within

$$\frac{D}{qF}=\frac{0.12\ \text{eV}}{0.2\ \text{eV/nm}}=0.6\ \text{nm}.$$

Thermal equilibrium cannot be assumed for electrons crossing such a region, and the simple energy balance, with its constant mobility and $\tau$, cannot be carried over either. If the electrons still had a common temperature far above $D/k_B$, the ratio for equal state densities would approach 1, about a hundred times the equilibrium value. That limit shows the possible size of the error; it is not a prediction of the population.

## The estimate and real 4H-SiC

An offset of roughly a tenth of an eV is a reasonable size for the second minimum in 4H-SiC, and the masses, mobility and fields used here are rough values of the right order for n-type material and power devices. The equality of the state densities is an assumption of the problem, since nothing requires two different minima to have the same mass product. For a lightly doped layer near 300 K and in a low field, the offset and the state-density ratio dominate the uncertainty: over the trial ranges above, each can move the result by about a factor of two. Heating to 450 K moves it by nearly five, and a blocking field can invalidate it altogether. Degeneracy up to $5\times10^{18}$ free electrons per cm$^3$, heating at 1 kV/cm and the trial nonparabolicity each change it by ten per cent or less; heavily doped layers above $10^{19}$ cm$^{-3}$ and stronger fields lie outside this bound. The answer to the problem is therefore $r\approx0.01$, and further digits would describe the chosen inputs, not the material. The values used are collected in the numerical output below.

## Computed values

```
temperature: 300 K
offset D: 0.12 eV
thermal energy kT: 0.02585 eV
D/kT: 4.6418 (dimensionless)
decades D/(kT ln 10): 2.016 (dimensionless)
ratio n2/n1: 0.00964 (dimensionless)
lower electrons per upper electron: 103.7
upper fraction of all electrons: 0.955 %
ratio from k-space sum: 0.00964 (dimensionless)
lower valley masses: 0.58 0.31 0.33 (free electron masses)
upper masses in k-space test: 0.87 0.2067 0.33 (free electron masses)
number of equivalent lower valleys: 3
effective density of states N1: 1.834e+19 cm^-3
lower-set electrons above D: 2.57 %
Fermi level lowering: 0.248 meV
relative slope of ratio with T: 1.55 %/K
ratio at 450 K: 0.0453 (dimensionless)
factor 450 K against 300 K: 4.70
ratio for D = 0.10 eV: 0.02090
ratio for D = 0.14 eV: 0.00445
factor for offset lower by 0.02 eV: 2.17
ratio for N2/N1 = 0.5: 0.00482
ratio for N2/N1 = 2.0: 0.01928
k-space factor for mass product times 4: 2.0000
nonparabolicity tried: 0.3 eV^-1
change if upper set alone nonparabolic: 2.93 %
degeneracy change at n = 1e+16 cm^-3: 0.0189 %
degeneracy change at n = 5e+18 cm^-3: 9.86 %
first-order degeneracy change at 5e+18 cm^-3: 9.45 %
mobility: 900 cm2/Vs
energy relaxation time: 0.3 ps
on-state field: 1.0 kV/cm
electron heating in on-state: 2.09 K
change of ratio by on-state heating: 3.26 %
blocking field: 2.0 MV/cm
path to gain D in blocking field: 0.60 nm
```
